# Why silicon donors share their 2p levels but not their ground state: a numerical check

```python
"""
Why silicon 2p donor levels hardly depend on the donor species.
Result under test: a short-range core potential -U0 exp(-r^2/rc^2) shifts a
level according to the probability at the core. This is large for the
six-valley symmetric 1s state and tiny for 2p envelopes, which vanish there.
Units: nm and meV. Binding energy = minus the energy from the band edge.
Envelope basis: {1, z, x} exp(-al*(x^2+y^2) - be*z^2), z = valley axis.
k0 = valley wave vector; mt, ml = transverse, longitudinal mass / m0.
A1 = symmetric sum of six valleys; T2 = odd combination of a valley pair.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, block_diag
from scipy.optimize import brentq

KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e21          # meV nm^2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e12        # meV nm
MT, ML, EPS, LATTICE = 0.19, 0.92, 11.4, 0.543
K0 = 0.85 * 2 * np.pi / LATTICE
RC = 0.10
BINDING = {"P": 46.0, "As": 54.0, "Sb": 43.0}         # rough inputs
NODES, WEIGHTS = np.polynomial.legendre.leggauss(48)
MU, WMU = (NODES + 1) / 2, WEIGHTS / 2


def moment(n, a):
    """Integral of u^(2n) exp(-a u^2) over the line."""
    return np.sqrt(np.pi / a) * (1, 1 / (2 * a), 3 / (4 * a * a))[n]


def coulomb(a, b, kind):
    """Integral of {1, z^2, x^2} exp(-a rho^2 - b z^2) / r."""
    a, b = np.asarray(a)[..., None], np.asarray(b)[..., None]
    d = a + (b - a) * MU**2
    if kind == "s":
        f = 2 * np.pi / d
    elif kind == "z":
        f = 2 * np.pi * MU**2 / d**2
    else:
        f = np.pi * (1 - MU**2) / d**2
    return f @ WMU


def solve_envelope(al, be, kind, mt, ml, eps):
    """Eigenvalues, raw-basis coefficients and overlap for one valley."""
    nx, nz = int(kind == "x"), int(kind == "z")
    a, b = al[:, None] + al, be[:, None] + be
    s = moment(nx, a) * moment(0, a) * moment(nz, b)
    trans = (moment(nx + 1, a) * moment(0, a)
             + moment(nx, a) * moment(1, a)) * moment(nz, b)
    longi = moment(nx, a) * moment(0, a) * moment(nz + 1, b)
    h = 4 * KIN * (np.outer(al, al) * trans / mt
                   + np.outer(be, be) * longi / ml)
    h = h - COUL / eps * coulomb(a, b, kind)
    d = 1 / np.sqrt(np.diag(s))
    w, u = eigh(s * np.outer(d, d))
    keep = w > 1e-7                                  # drop near-duplicates
    x = d[:, None] * u[:, keep] / np.sqrt(w[keep])
    e, c = eigh(x.T @ h @ x)
    return e, x @ c, s


def exponents(count, gammas):
    base = 0.003 * 2.2 ** np.arange(count)
    al = np.repeat(base, len(gammas))
    return al, al * np.tile(gammas, count)


def line(p, a, q):
    """Integral of u^p exp(-a u^2 + i q u) over the line."""
    g = np.sqrt(np.pi / a) * np.exp(-q * q / (4 * a))
    return g * (1, 1j * q / (2 * a), 1 / (2 * a) - q * q / (4 * a * a))[p]


class Donor:
    """Envelope states of one valley and the core coupling of valleys."""

    def __init__(self, count=10, gammas=(1.0, 2.2, 4.8), eps=EPS):
        self.al, self.be = exponents(count, gammas)
        args = (MT, ML, eps)
        self.es, self.cs, _ = solve_envelope(self.al, self.be, "s", *args)
        self.ez, self.cz, self.sz = solve_envelope(
            self.al, self.be, "z", *args)
        self.ex, self.cx, _ = solve_envelope(self.al, self.be, "x", *args)
        self.e0 = np.concatenate([self.es, self.ez])
        self.c = block_diag(self.cs, self.cz)
        self.ns = len(self.es)

    def core(self, rc):
        """Core weights: same valley, A1 sum, odd valley pair."""
        al, be, t = self.al, self.be, 1 / rc**2
        a, b = al[:, None] + al + t, be[:, None] + be + t
        p, q = al[:, None] + be + t, be[:, None] + al + t
        same, opposite, side = [], [], []
        for i in (0, 1):
            r1, r2, r3 = [], [], []
            for j in (0, 1):
                # z-type functions carry a factor i: real total wave
                f = (-1j)**i * (1j)**j
                plane = line(0, a, 0)**2
                r1.append(f * line(i + j, b, 0) * plane)
                r2.append(f * (-1)**j * line(i + j, b, -2 * K0) * plane)
                r3.append(f * line(j, p, K0) * line(i, q, -K0)
                          * line(0, a, 0))
            same.append(r1)
            opposite.append(r2)
            side.append(r3)
        m1, m2, m3 = [self.c.T @ np.block(m).real @ self.c
                      for m in (same, opposite, side)]
        return m1, m1 + m2 + 4 * m3, m1 - m2

    def levels(self, u0, w):
        """Bindings of 1s, 2s and 2p0, and the lowest eigenvector."""
        e, v = eigh(np.diag(self.e0) - u0 * w)
        s_weight = np.sum(v[:self.ns]**2, axis=0)
        s_like, p_like = e[s_weight > 0.5], e[s_weight < 0.5]
        return -s_like[0], -s_like[1], -p_like[0], v[:, 0]

    def fit(self, binding, w):
        return brentq(lambda u: self.levels(u, w)[0] - binding, 0, 2e5,
                      xtol=1e-7)


# Hydrogenic limit against the closed-form energies and core amplitudes
m_iso = 0.30
a_iso = 2 * KIN * EPS / (m_iso * COUL)
ry_iso = COUL / (2 * EPS * a_iso)
al_i, be_i = exponents(16, (1.0,))
e_s, c_s, _ = solve_envelope(al_i, be_i, "s", m_iso, m_iso, EPS)
e_p, c_p, _ = solve_envelope(al_i, be_i, "z", m_iso, m_iso, EPS)
assert np.allclose([e_s[0], e_s[1], e_p[0]],
                   [-ry_iso, -ry_iso / 4, -ry_iso / 4], rtol=2e-3)
amp_s, amp_p = c_s[:, 0].sum()**2, c_p[:, 0].sum()**2
# Gaussians have no cusp, so amplitudes converge slower than energies
assert abs(amp_s * np.pi * a_iso**3 - 1) < 0.06
assert abs(amp_p * 32 * np.pi * a_iso**5 - 1) < 0.04

# Anisotropic Coulomb elements against a different integral representation
for kind, pa, pb, factor in (("s", 1, 0.5, 2), ("z", 1, 1.5, 1),
                             ("x", 2, 0.5, 1)):
    ref = quad(lambda t: factor * np.pi / ((0.7 + t * t)**pa
                                           * (2.9 + t * t)**pb), 0, np.inf)[0]
    assert abs(coulomb(0.7, 2.9, kind) / ref - 1) < 1e-7

model = Donor()
wide = Donor(13, (0.7, 1.3, 2.4, 4.8, 8.0))
for mine, better, tol in ((model.es, wide.es, 0.2),
                          (model.ez, wide.ez, 0.05),
                          (model.ex, wide.ex, 0.05)):
    assert abs(mine[0] - better[0]) < tol

w_same, w_a1, w_t2 = model.core(RC)
i2p = model.ns

# Valley interference against direct 3D quadrature of the total wave
gx, gw = np.polynomial.hermite.hermgauss(22)
grid = np.array(np.meshgrid(gx, gx, gx, indexing="ij")).reshape(3, -1) * RC
gweight = np.einsum("i,j,k->ijk", gw, gw, gw).ravel() * RC**3


def valley_wave(vector, axis, sign):
    raw = model.c @ vector
    n = len(model.al)
    u = sign * grid[axis]
    rho2 = np.sum(grid**2, axis=0) - u**2
    g = np.exp(-np.outer(rho2, model.al) - np.outer(u**2, model.be))
    return (g @ raw[:n] + 1j * u * (g @ raw[n:])) * np.exp(1j * K0 * u)


trial = np.zeros(len(model.e0))
trial[0], trial[i2p] = 0.6, 0.8
pure_p = np.zeros(len(model.e0))
pure_p[i2p] = 1
for vec in (trial, pure_p):
    six = sum(valley_wave(vec, ax, sg) for ax in range(3) for sg in (1, -1))
    pair = valley_wave(vec, 2, 1) - valley_wave(vec, 2, -1)
    assert np.isclose(gweight @ abs(six)**2 / 6, vec @ w_a1 @ vec, rtol=1e-6)
    assert np.isclose(gweight @ abs(pair)**2 / 2, vec @ w_t2 @ vec, rtol=1e-6)

# Leading core weights and their powers of the core range.
# The point values f0sq and grad_sq are not converged: without a cusp they
# come out roughly a tenth too low. The A1 core weights at rc = 0.10 nm are
# low by only about 6% for 1s and 2% for 2p0.
f0sq = model.cs[:, 0].sum()**2
grad_sq = model.cz[:, 0].sum()**2
vol = np.pi**1.5 * RC**3
weight_s, weight_p = w_same[0, 0], w_same[i2p, i2p]
assert abs(weight_s / (vol * f0sq) - 1) < 0.2          # order rc/orbit
assert abs(weight_p / (vol * RC**2 / 2 * grad_sq) - 1) < 0.2
w_half = model.core(RC / 2)[0]
power_s = np.log2(weight_s / w_half[0, 0])
power_p = np.log2(weight_p / w_half[i2p, i2p])
assert abs(power_s - 3) < 0.25 and abs(power_p - 5) < 0.25

# Same-valley core weight of 2p+-: element of x exp(...) functions
a_x = model.al[:, None] + model.al + 1 / RC**2
b_x = model.be[:, None] + model.be + 1 / RC**2
core_x = moment(1, a_x) * moment(0, a_x) * moment(0, b_x)
weight_pm = model.cx[:, 0] @ core_x @ model.cx[:, 0]

print(f"masses mt, ml: {MT}, {ML} m0; permittivity: {EPS}")
print(f"lattice constant: {LATTICE} nm; k0: {K0:.2f} nm^-1")
print(f"core range rc: {RC:.2f} nm")
print(f"no core: 1s {-model.es[0]:.2f}, 2s {-model.es[1]:.2f} meV")
print(f"no core: 2p0 {-model.ez[0]:.2f}, 2p+- {-model.ex[0]:.2f} meV")
print(f"|F_1s(0)|^2: {f0sq:.4f} nm^-3")
print(f"|dF_2p0/dz(0)|^2: {grad_sq:.3e} nm^-5")
print(f"one-valley core weight 1s: {weight_s:.3e}")
print(f"one-valley core weight 2p0: {weight_p:.3e}")
print(f"one-valley core weight 2p+-: {weight_pm:.3e}")
print(f"weight ratio 1s/2p0: {weight_s / weight_p:.0f}")
print(f"powers of rc: 1s {power_s:.2f}, 2p0 {power_p:.2f}")
print(f"A1 core weight: 1s {w_a1[0, 0]:.3e}, 2p0 {w_a1[i2p, i2p]:.3e}")
print(f"A1/one-valley weight for 1s: {w_a1[0, 0] / weight_s:.2f}")
print(f"T2/one-valley weight for 1s: {w_t2[0, 0] / weight_s:.2f}")

table = []
for name, target in BINDING.items():
    u0 = model.fit(target, w_a1)
    b1, b2, bp, ground = model.levels(u0, w_a1)
    t1, _, tp, _ = model.levels(u0, w_t2)
    shift = 1e3 * (bp + model.ez[0])
    shift_t = 1e3 * (tp + model.ez[0])
    bound_pm = 6e3 * u0 * weight_pm
    first_p = 1e3 * u0 * w_a1[i2p, i2p]
    # slope of the level with core strength, by finite difference
    du = 1e-3 * u0
    slope = (model.levels(u0 + du, w_a1)[0]
             - model.levels(u0 - du, w_a1)[0]) / (2 * du)
    wave = sum(valley_wave(ground, ax, sg)
               for ax in range(3) for sg in (1, -1))
    assert np.isclose(slope, gweight @ abs(wave)**2 / 6, rtol=1e-3)
    assert abs(shift) < 10 * first_p
    table.append((b1, b2, bp, t1, tp))
    print(f"{name}: 1s(A1) input {target:.0f} meV, U0 {u0 / 1e3:.2f} eV")
    print(f"{name}: first-order 1s shift {u0 * w_a1[0, 0]:.2f} meV")
    print(f"{name}: 2s(A1) {b2:.2f}, 1s(T2) {t1:.2f} meV")
    print(f"{name}: 2p0(A1) {bp:.4f} meV, shift {shift:.3f} ueV")
    print(f"{name}: first-order 2p0(A1) shift {first_p:.3f} ueV")
    print(f"{name}: 2p0(T2) shift {shift_t:.3f} ueV")
    print(f"{name}: 2p+- first-order bound {bound_pm:.3f} ueV")
    print(f"{name}: 1s(A1) to 2p0(T2) line {b1 - tp:.2f} meV")

spread = np.ptp(np.array(table), axis=0)
assert spread[2] < 0.01 * spread[0] and spread[4] < 0.01 * spread[0]
assert spread[1] > 20 * spread[2]          # 2s moves: the node matters
assert spread[3] < spread[0] / 3
print(f"species spread: 1s(A1) {spread[0]:.1f}, 2s(A1) {spread[1]:.2f} meV")
print(f"species spread: 1s(T2) {spread[3]:.2f} meV")
print(f"species spread: 2p0(A1) {1e3 * spread[2]:.3f} ueV")
print(f"species spread: 2p0(T2) {1e3 * spread[4]:.3f} ueV")

# The 2p0(A1) shift stays small for wider cores and a higher smoothness cutoff.
# Its value is not converged: at rc = 0.10 nm still narrower functions lower
# U0 and the 2p0 shifts further, and roughly halve the T2 species spreads.
for radius in (0.20, 0.30):
    w_r = model.core(radius)[1]
    u_r = model.fit(BINDING["P"], w_r)
    shift_r = model.levels(u_r, w_r)[2] + model.ez[0]
    assert abs(shift_r) < 0.1
    print(f"P, rc {radius:.2f} nm: 2p0(A1) shift {1e3 * shift_r:.2f} ueV")
finer = Donor(11)
w_f = finer.core(RC)[1]
u_f = finer.fit(BINDING["P"], w_f)
shift_f = finer.levels(u_f, w_f)[2] + finer.ez[0]
assert abs(shift_f) < 0.01
print(f"P, higher cutoff: U0 {u_f / 1e3:.2f} eV")
print(f"P, higher cutoff: 2p0(A1) shift {1e3 * shift_f:.3f} ueV")

# Another permittivity, and some effects left out of the donor model.
# Also left out, and not estimated here: the screened Coulomb potential
# couples different valleys. The fitted U0 makes up for this in 1s(A1),
# and the 2p0(A1) shifts would be larger with it.
other = Donor(eps=11.7)
change = -other.ez[0] + model.ez[0]
print(f"permittivity 11.7: common 2p0 change {change:.2f} meV")
density = 1e15                                       # cm^-3
distance = density**(-1 / 3) * 1e7
field = COUL / (EPS * distance**2)                   # meV/nm for charge e
dipole = model.cs.T @ model.sz @ model.cz[:, 0]
stark = np.sum((field * dipole)**2 / (model.ez[0] - model.es))
print(f"donor density {density:.0e} cm^-3: spacing {distance:.0f} nm")
print(f"field of one ion at that spacing: {field * 1e4:.0f} V/cm")
print(f"2p0 energy shift in that field: {1e3 * stark:.2f} ueV")
for temp in (10, 300):
    print(f"kT at {temp} K: {1e3 * sc.k * temp / sc.e:.2f} meV")
print("all tests passed")
```

Running it gives:

```
masses mt, ml: 0.19, 0.92 m0; permittivity: 11.4
lattice constant: 0.543 nm; k0: 9.84 nm^-1
core range rc: 0.10 nm
no core: 1s 31.22, 2s 8.85 meV
no core: 2p0 11.50, 2p+- 6.39 meV
|F_1s(0)|^2: 0.0360 nm^-3
|dF_2p0/dz(0)|^2: 2.070e-03 nm^-5
one-valley core weight 1s: 1.939e-04
one-valley core weight 2p0: 5.543e-08
one-valley core weight 2p+-: 2.931e-09
weight ratio 1s/2p0: 3499
powers of rc: 1s 2.96, 2p0 4.96
A1 core weight: 1s 7.543e-04, 2p0 1.407e-07
A1/one-valley weight for 1s: 3.89
T2/one-valley weight for 1s: 0.61
P: 1s(A1) input 46 meV, U0 6.06 eV
P: first-order 1s shift 4.57 meV
P: 2s(A1) 10.33, 1s(T2) 32.01 meV
P: 2p0(A1) 11.4992 meV, shift 2.678 ueV
P: first-order 2p0(A1) shift 0.853 ueV
P: 2p0(T2) shift 0.243 ueV
P: 2p+- first-order bound 0.107 ueV
P: 1s(A1) to 2p0(T2) line 34.50 meV
As: 1s(A1) input 54 meV, U0 6.94 eV
As: first-order 1s shift 5.23 meV
As: 2s(A1) 10.94, 1s(T2) 32.14 meV
As: 2p0(A1) 11.5033 meV, shift 6.835 ueV
As: first-order 2p0(A1) shift 0.976 ueV
As: 2p0(T2) shift 0.283 ueV
As: 2p+- first-order bound 0.122 ueV
As: 1s(A1) to 2p0(T2) line 42.50 meV
Sb: 1s(A1) input 43 meV, U0 5.58 eV
Sb: first-order 1s shift 4.21 meV
Sb: 2s(A1) 10.07, 1s(T2) 31.94 meV
Sb: 2p0(A1) 11.4984 meV, shift 1.951 ueV
Sb: first-order 2p0(A1) shift 0.785 ueV
Sb: 2p0(T2) shift 0.222 ueV
Sb: 2p+- first-order bound 0.098 ueV
Sb: 1s(A1) to 2p0(T2) line 31.50 meV
species spread: 1s(A1) 11.0, 2s(A1) 0.87 meV
species spread: 1s(T2) 0.20 meV
species spread: 2p0(A1) 4.884 ueV
species spread: 2p0(T2) 0.061 ueV
P, rc 0.20 nm: 2p0(A1) shift 19.79 ueV
P, rc 0.30 nm: 2p0(A1) shift 33.08 ueV
P, higher cutoff: U0 5.02 eV
P, higher cutoff: 2p0(A1) shift 2.500 ueV
permittivity 11.7: common 2p0 change -0.58 meV
donor density 1e+15 cm^-3: spacing 100 nm
field of one ion at that spacing: 126 V/cm
2p0 energy shift in that field: -1.04 ueV
kT at 10 K: 0.86 meV
kT at 300 K: 25.85 meV
all tests passed
```
